# Spin-Torque Hopf Threshold from the Divergence of Macrospin Flow

At zero temperature, a first estimate of the switching current of a spin-transfer memory cell is the current at which the stored state loses stability. One can scan the current and diagonalize a Jacobian at each value, or evaluate a single Laplacian of the magnetic energy. The second way is quicker and shows what the threshold depends on, but it is safe only if the instability is a Hopf bifurcation. The theorem below gives the formula and the conditions that must accompany it.

## Setting and assumptions

The free layer is one rigid moment with direction $\mathbf m$, $|\mathbf m|=1$, at zero temperature. Its energy $E(\mathbf m)$ is any smooth function on the unit sphere. In the algebra $\hbar=e=1$. The total spin is $S$, the damping is $\alpha>0$, and the unit vector $\mathbf p$ is the polarizer direction, with $u=\mathbf m\cdot\mathbf p$. The symbols $\nabla$, $\operatorname{div}$ and $\Delta$ denote gradient, divergence and Laplacian on the sphere.

The electron moment is opposite to its spin, so the angular momentum is $-S\mathbf m$. The field torque on it is $-\mathbf m\times\nabla E$, which gives $S\dot{\mathbf m}=\mathbf m\times\nabla E$. With damping and spin transfer,

$$S\dot{\mathbf m}=\mathbf m\times\nabla E+\alpha S\,\mathbf m\times\dot{\mathbf m}+Q\,\mathbf m\times(\mathbf p\times\mathbf m),\qquad Q=\frac{\eta I}{2}. \tag{1}$$

Each electron carries spin $1/2$, and $\eta$ is the torque efficiency, taken independent of $\mathbf m$. The sign of $I$ is chosen so that $Q>0$ pushes $\mathbf m$ towards $\mathbf p$.

## Theorem

Write (1) as $\dot{\mathbf m}=\mathbf F(\mathbf m)$.

**(a)** Everywhere on the sphere,

$$(1+\alpha^2)\,S\operatorname{div}\mathbf F=-\alpha\,\Delta E-2Q\,\mathbf m\cdot\mathbf p. \tag{2}$$

**(b)** A point $\mathbf m_0$ is an equilibrium if and only if $\nabla E=Q\,\mathbf m_0\times\mathbf p$. Let $H$ be the $2\times2$ Hessian of $E$ on the sphere at $\mathbf m_0$, so that $\operatorname{tr}H=\Delta E$, and let $J$ be the Jacobian of $\mathbf F$ there. Then

$$\operatorname{tr}J=\frac{-\alpha\Delta E-2Qu}{(1+\alpha^2)S},\qquad \det J=\frac{\det H+Q^2u^2}{(1+\alpha^2)S^2}. \tag{3}$$

**(c)** If $u\neq0$, an imaginary pair of eigenvalues occurs precisely when

$$Q=-\frac{\alpha\,\Delta E(\mathbf m_0)}{2\,\mathbf m_0\cdot\mathbf p},\quad\text{or}\quad I=-\frac{\alpha\,\Delta E(\mathbf m_0)}{\eta\,\mathbf m_0\cdot\mathbf p}, \tag{4}$$

and $\det H+\tfrac14\alpha^2(\operatorname{tr}H)^2>0$. It is a Hopf point if, in addition, $d(\operatorname{tr}J)/dQ\ne0$ along the branch of equilibria.

In SI units the current in (4) is multiplied by $e/\hbar$. The spin $S$ cancels from the threshold but remains in the frequency.

## Lemma 1: the explicit flow

The expansion of the double product gives

$$\mathbf m\times(\mathbf p\times\mathbf m)=\mathbf p-u\mathbf m=\nabla u,$$

because $\mathbf p$ is the spatial gradient of $\mathbf p\cdot\mathbf m$ and subtracting $u\mathbf m$ leaves its tangential part. Set $\mathbf T=\mathbf m\times\nabla E+Q\nabla u$. Then (1) reads

$$S\mathbf F=\mathbf T+\alpha S\,\mathbf m\times\mathbf F.$$

For a tangent vector, $\mathbf m\times(\mathbf m\times\mathbf F)=-\mathbf F$. Taking $\mathbf m\times$ of the equation therefore gives

$$S\,\mathbf m\times\mathbf F=\mathbf m\times\mathbf T-\alpha S\mathbf F.$$

Inserting this in the previous line and collecting $\mathbf F$,

$$(1+\alpha^2)S\mathbf F=\mathbf T+\alpha\,\mathbf m\times\mathbf T.$$

Since $\mathbf m\times\mathbf T=-\nabla E+Q\,\mathbf m\times\nabla u$,

$$(1+\alpha^2)S\mathbf F=\mathbf m\times\nabla E-\alpha\nabla E+Q\nabla u+\alpha Q\,\mathbf m\times\nabla u. \tag{5}$$

## Lemma 2: two divergences

In spherical coordinates $\mathbf m\times\hat\theta=\hat\varphi$ and $\mathbf m\times\hat\varphi=-\hat\theta$. For any smooth $f$,

$$\mathbf m\times\nabla f=-\frac{f_\varphi}{\sin\theta}\hat\theta+f_\theta\hat\varphi,$$

$$\operatorname{div}(\mathbf m\times\nabla f)=\frac{1}{\sin\theta}\left(-f_{\varphi\theta}+f_{\theta\varphi}\right)=0.$$

The poles follow by continuity. For the second divergence put the polar axis along $\mathbf p$, so $u=\cos\theta$:

$$\Delta u=\frac1{\sin\theta}\frac{d}{d\theta}\left[\sin\theta(-\sin\theta)\right]=-2\cos\theta=-2u.$$

**Proof of (a).** In (5) the first and last terms are rotated gradients and have no divergence. The other two give $-\alpha\Delta E+Q\Delta u=-\alpha\Delta E-2Qu$. ∎

Precession thus preserves area on the sphere. Damping contracts area around an energy minimum, where $\Delta E>0$, and the current expands it where $Qu<0$, that is, where the torque pushes the moment away from its present hemisphere.

## Proof of (b)

If $\mathbf F=0$, equation (1) gives $\mathbf T=0$; if $\mathbf T=0$, Lemma 1 gives $\mathbf F=0$. The product $\mathbf m\times$ is invertible on tangent vectors, so $\mathbf T=0$ is equivalent to

$$\mathbf m\times\mathbf T=-\nabla E+Q\,\mathbf m\times\mathbf p=0.$$

At given $Q$, the equilibria do not depend on $\alpha$.

In local coordinates with area element $\sqrt g$,

$$\operatorname{div}\mathbf F=\partial_iF^i+F^i\partial_i\ln\sqrt g.$$

The second term vanishes at an equilibrium, so $\operatorname{tr}J=\operatorname{div}\mathbf F$ in any coordinates.

For the determinant, differentiate (5) along a tangent vector $\mathbf v$ and keep tangential parts. The derivative of $\nabla E$ is $H\mathbf v$. Along the great circle $\mathbf m\cos t+\mathbf v\sin t$ with $|\mathbf v|=1$, the second derivative of $u$ at $t=0$ is $-u$, so the derivative of $\nabla u$ is $-u\mathbf v$. In differentiating $\mathbf m\times\mathbf w$, the extra term $\mathbf v\times\mathbf w$ is normal to the sphere and drops out. With $R=\mathbf m\times$, a quarter turn obeying $R^2=-1$,

$$(1+\alpha^2)SJ=RH-\alpha H-Qu-\alpha QuR=(1+\alpha R)(RH-Qu). \tag{6}$$

In the axes where $H=\operatorname{diag}(h_1,h_2)$,

$$1+\alpha R=\begin{pmatrix}1&-\alpha\\ \alpha&1\end{pmatrix},\qquad RH-Qu=\begin{pmatrix}-Qu&-h_2\\ h_1&-Qu\end{pmatrix}.$$

Their determinants are $1+\alpha^2$ and $Q^2u^2+h_1h_2$. Dividing the product by $(1+\alpha^2)^2S^2$ gives (3). ∎

## Proof of (c)

A real $2\times2$ matrix has a nonzero imaginary pair precisely when its trace is zero and its determinant is positive. Zero trace means $Qu=-\tfrac12\alpha\Delta E$, which is (4). Inserting it in $\det J$ gives the stated inequality and the angular frequency

$$\omega=\frac1S\sqrt{\frac{\det H+\frac14\alpha^2(\operatorname{tr}H)^2}{1+\alpha^2}}. \tag{7}$$

Since $\det J\neq0$, the equilibrium continues smoothly in $Q$, and the derivative of the trace along this branch is defined. If it is nonzero the pair crosses the axis with nonzero speed and the equilibrium changes stability, which is what "Hopf point" means here. ∎

An isolated precession cycle needs, in addition, a nonzero first Lyapunov coefficient, which (c) does not supply. For $E=bm_z$ with $b>0$ and $\mathbf p=\hat z$, all conditions of (c) hold at $-\hat z$. Yet at threshold every latitude is a periodic orbit, and off threshold none is.

A minimum with $h_1,h_2>0$ passes the determinant condition automatically. A saddle with $\det H<-\tfrac14\alpha^2(\operatorname{tr}H)^2$ fails it: zero trace then means two real eigenvalues of opposite sign. Equation (4) is implicit, because $\mathbf m_0$ moves with $Q$.

## The Laplacian for a given anisotropy

Extend $E$ smoothly off the sphere, with spatial gradient $\mathbf G$ and matrix of second derivatives $K$. Along $\mathbf m\cos t+\mathbf v\sin t$ the second derivative at $t=0$ is $\mathbf v\cdot K\mathbf v-\mathbf m\cdot\mathbf G$. Summing over two orthogonal unit tangents,

$$\Delta E=\operatorname{tr}K-\mathbf m\cdot K\mathbf m-2\,\mathbf m\cdot\mathbf G. \tag{8}$$

For a general second-order anisotropy in a field, $E=\tfrac12\mathbf m\cdot A\mathbf m-\mathbf b\cdot\mathbf m$ with symmetric $A$, one has $K=A$ and $\mathbf G=A\mathbf m-\mathbf b$, hence

$$\Delta E=\operatorname{tr}A-3\,\mathbf m\cdot A\mathbf m+2\,\mathbf b\cdot\mathbf m.$$

For $E=E_1\sin^2\theta=E_1-E_1m_z^2$, the matrix $A$ has the single entry $A_{zz}=-2E_1$, and $\Delta E=-2E_1+6E_1=4E_1$ at either pole. With $\mathbf p=+\hat z$ and the moment at $-\hat z$, $u=-1$ and $I=4\alpha E_1/\eta$.

## Second case: a polarizer orthogonal to the easy axis

Equation (4) suggests a diverging threshold as $u\to0$. Stability is lost earlier, in another way. Take $E=E_1\sin^2\theta$, $\mathbf p=\hat y$ and $\mathbf m=(\sin\theta,0,\cos\theta)$. Then

$$\nabla E=E_1\sin2\theta\,\hat\theta,\qquad \mathbf m\times\hat y=(-\cos\theta,0,\sin\theta)=-\hat\theta,$$

so equilibrium requires $Q=-E_1\sin2\theta$. For $Q>0$ the moment tilts from $\theta=0$ to negative $\theta$. On this branch $u=0$, and the Hessian has the entries $h_1=2E_1\cos2\theta$ along $\hat\theta$ and $h_2=\cot\theta\,E_\theta=2E_1\cos^2\theta$ along $\hat y$. Therefore

$$\det J\propto4E_1^2\cos2\theta\cos^2\theta,\qquad \operatorname{tr}J\propto-2\alpha E_1(\cos2\theta+\cos^2\theta).$$

The determinant vanishes at $|\theta|=45^\circ$, where $Q=E_1$, while the trace is still negative. The branch ends in a fold at $I=2E_1/\eta$, whatever the damping. At equal $\eta$ this is $1/(2\alpha)$ times the collinear Hopf current. The fold is the limit for a slowly raised current. A current switched on suddenly makes the moment overshoot its tilted equilibrium: for $\alpha=0.01$ and a start near $+\hat z$, it leaves the branch already at $Q=0.9E_1$, though not at $0.75E_1$.

The fold does not select a reversed state. The point $\mathbf m=\mathbf p$ is also an equilibrium, with $h_1=-2E_1$, $h_2=0$ and $u=1$. There $\det J\propto Q^2>0$ and $\operatorname{tr}J\propto2\alpha E_1-2Q$, which is negative at $Q=E_1$, so this in-plane state is stable. A half turn about $\mathbf p$ leaves the model unchanged and exchanges $+\hat z$ with $-\hat z$. Nothing in this model prefers either pole once the current is removed from $\mathbf m=\mathbf p$; deterministic reversal from there needs something that breaks the symmetry.

## What follows a Hopf point

The trace condition marks the onset of instability and does not say where the moment goes. The axial case can be followed in full. Let $\mathbf p=\hat z$, $c=m_z$, $x=1-c^2$ and $E=E_1x+E_2x^2$ with $E_1>0$ and $E_2\ge0$. The rotated gradients in (5) are azimuthal, and $\hat z\cdot\nabla c=1-c^2$, so

$$(1+\alpha^2)S\dot c=(1-c^2)\left[Q-\alpha\frac{dE}{dc}\right],\qquad \frac{dE}{dc}=-2c(E_1+2E_2x). \tag{9}$$

On the starting hemisphere $c=-\sqrt{1-x}$, and the moment moves towards $+\hat z$ when

$$Q>2\alpha\,G(x),\quad G=\sqrt{1-x}\,(E_1+2E_2x),\quad \frac{dG}{dx}=\frac{2E_2-\frac12E_1-3E_2x}{\sqrt{1-x}}.$$

At $x=0$ this is the Hopf threshold $Q=2\alpha E_1$.

If $E_2\le E_1/4$, $G$ falls for all $x>0$. Any drive above threshold then carries a slightly tilted moment to the equator, and beyond it $dE/dc\le0$, so $\dot c>0$ up to $+\hat z$. If $E_2>E_1/4$, $G$ first rises, and just above threshold the moment settles into a small stable precession. For $E_2=0.4E_1$ the maximum lies at $x=0.25$, where $G=1.2\sqrt{0.75}\,E_1=1.039E_1$. Reversal then needs 3.9% more current than the Hopf value. At 1.02 times threshold the computed precession has $m_z=-0.9605$, a cone of about 16°.

## Worked example

Take a disc of diameter 40 nm and thickness 1.5 nm with $\mu_0M_s=1.2$ T, $\alpha=0.01$ and $\eta=0.6$. Its energy is

$$E=E_1\sin^2\theta+E_2\sin^4\theta+E_{\rm in}m_y^2-E_Bm_z,$$

with $E_1=1.40$ eV and $E_2=E_{\rm in}=0.10$ eV. A stray field of 10 mT along $+\hat z$ gives $E_B=0.1123$ eV. The polarizer is tilted by 20° from $\hat z$ at azimuth 45°, so $\mathbf p=(0.2418,0.2418,0.9397)$. The stored state is near $-\hat z$.

At $-\hat z$ the $\sin^4\theta$ term has no second derivative, and

$$\Delta E=4E_1+2E_{\rm in}-2E_B=5.6000+0.2000-0.2247=5.5753\ \text{eV}.$$

With the equilibrium kept at $-\hat z$,

$$Q=\frac{0.01\times5.5753}{2\times0.9397}=0.02967\ \text{eV}.$$

In atomic units $I=2Q/\eta=3.63\times10^{-3}$, which is 24.1 μA. A search for the zero trace of the finite-difference Jacobian, following the equilibrium with current, gives the same drive to the printed digits.

The equilibrium at threshold is tilted by only 0.21°, and following it raises the threshold by a relative $2.4\times10^{-5}$. The shift is small because $\Delta E$ is stationary at $-\hat z$ by symmetry, and the tilt is almost perpendicular to the in-plane part of $\mathbf p$. Here it is safe to evaluate (4) at the zero-current state. The orthogonal case shows that this is not a general rule.

The Hessian entries at $-\hat z$ are $2E_1-E_B=2.688$ eV and $2E_1+2E_{\rm in}-E_B=2.888$ eV, with geometric mean 2.786 eV. With $\hbar S/\text{eV}=0.0639$ ns, (7) gives $2.786/(2\pi\times0.0639\ \text{ns})\approx6.94$ GHz.

Integrating (1) from a small displacement changes its amplitude over 20 periods by a factor 0.882 at $0.9I_H$ and 1.134 at $1.1I_H$, where $I_H$ is the Hopf current. The expected exponent is half the trace times the duration:

$$\pm\tfrac12(0.1)(0.01)(5.575)\times20\times\frac{2\pi}{2.786}=\pm0.126,$$

and $e^{\pm0.126}$ reproduces both factors.

For larger motion the start was tilted by 7.8°, the small-angle estimate $\sqrt{kT/E_1}$ of the thermal root-mean-square angle at 300 K. From the one starting phase tried, the moment returns to $-\hat z$ at $0.9I_H$. At $1.2I_H$ it crosses the equator after 19 ns and ends at $+\hat z$.

## Beside a real junction

These parameters are rough typical values for a perpendicular CoFeB/MgO memory junction, except the 20° polarizer tilt, which is far from the usual collinear design and was chosen to exercise the theorem. The threshold density is 1.9 MA/cm², of the order met in such devices. Two assumptions move the number most among those sized here: zero temperature and the value of the efficiency. By (9), axial motion is damping in the effective potential $E-Qu/\alpha$. Requiring its barrier to equal $kT\ln(1000)$, for a 1 μs pulse and a rough attempt time of 1 ns, puts thermal switching at about 0.66 of the threshold. The figure depends on the attempt time: the mean first-passage time to the equator in the same axial model reaches 1 μs at about 0.70. Rigid rotation is also doubtful: for an exchange stiffness of 15 pJ/m the domain-wall width is 35 nm, close to the diameter, so reversal may be non-uniform. The model cannot say how far that shifts the current.

Constant efficiency can be relaxed. For a torque $Qg(u)\nabla u$, the product rule replaces $-2Qu$ in (2) by

$$Q\left[-2gu+g'(u)(1-u^2)\right],$$

since $|\nabla u|^2=1-u^2$, while $\mathbf m\times g\nabla u$ is still a rotated gradient. In a symmetric junction model at fixed current, $g\propto1/(1+P^2u)$, where $P$ is the spin polarization of the electrodes. With a rough $P=0.6$, and $g$ normalized to 1 at the start so that only its variation with angle counts, the threshold rises by 3.5%. The absolute value matters far more: taking $\eta(u)=P/(1+P^2u)$ with the same $P$ gives 0.91 at the start instead of 0.6, and lowers the threshold by about 32%. A field-like torque $bQ\,\mathbf m\times\mathbf p$ is the same as an added energy $bQu$; for $b=0.2$ it changes the threshold by 0.17%.

With a rough resistance-area product of 10 Ω μm², taken independent of angle, and a 1 nm barrier, the threshold voltage is 0.19 V and the oxide field 1.9 MV/cm, below a rough breakdown field of 10 MV/cm. A voltage-controlled anisotropy of 50 fJ/(V m) then shifts the threshold by about 5%, with a sign set by the polarity. Estimated heating is 6 K and the Oersted field at the rim 0.24 mT, small beside the 10 mT stray field. If 10 Ω μm² is instead the value for parallel moments, the junction model above with $P=0.6$ roughly doubles the resistance of the stored state. With $\eta$ kept at 0.6 the voltage becomes 0.39 V, the anisotropy shift 10 to 12.5% and the heating 12 K. With that model's efficiency $\eta(u)$ as well, the current falls to 16.5 μA, the voltage is 0.27 V and the heating about 6 K.

The fold current for an orthogonal polarizer, with $E_1$ alone and the same $\eta$, is 1.14 mA. Scaled linearly from the values above, it would need about 9 V and 90 MV/cm, so this barrier would break down first. The numerical output below lists the values used.

## Values computed for the example and the checks

```
diameter = 40 nm, thickness = 1.5 nm
mu0 Ms = 1.2 T, stray field along +z = 10 mT
E1 = 1.40 eV, E2 = 0.10 eV, in-plane E_in = 0.10 eV
damping alpha = 0.010, efficiency eta = 0.60
polarizer tilt = 20 deg, azimuth = 45 deg
polarizer p = (0.2418, 0.2418, 0.9397)
total spin S = 9.705e+04 hbar
time unit hbar S/eV = 0.0639 ns
field energy moment*B = 0.1123 eV
Laplacian part 4 E1 = 5.6000 eV
Laplacian part 2 E_in = 0.2000 eV
Laplacian part -2 moment*B = -0.2247 eV
Laplacian of E at -z = 5.5753 eV
Hopf drive, equilibrium kept at -z = 0.029666 eV
Hopf drive, shifted equilibrium = 0.029666 eV
Hopf drive, numerical Jacobian = 0.029666 eV
relative shift from moving equilibrium = 2.43e-05
equilibrium tilt from -z at Hopf = 0.209 deg
Hopf current = 24.07 uA
Hopf current = 3.634e-03 a.u.
Hopf frequency = 6.941 GHz
d(trace)/dQ at Hopf = 1.879 (time unit x eV)^-1
amplitude gain, 20 periods, 0.9 I_H = 0.8819
amplitude gain, 20 periods, 1.1 I_H = 1.1340
start angle sqrt(kT/E1) = 7.79 deg
run length = 95.8 ns
final m_z at 0.9 I_H = -1.0000
final m_z at 1.2 I_H = 1.0000
first m_z > 0 at 1.2 I_H = 19.1 ns
orthogonal p, uniaxial: fold angle = 45.00 deg
orthogonal p, uniaxial: fold drive = 1.4000 eV
orthogonal p, uniaxial: fold current = 1136 uA
axial, E2/E1 = 0.4, 1.02 threshold: cycle m_z = -0.9605
Neglected effects (rough inputs)
angle-dependent efficiency: threshold change = 3.51 %
field-like ratio 0.2: threshold change = 0.174 %
temperature = 300 K, kT = 0.02585 eV
zero-current barrier (axial path) = 1.390 eV = 53.8 kT
attempt time = 1 ns, pulse = 1000 ns
thermal switching current / threshold = 0.664
exchange stiffness = 15 pJ/m, wall width = 35.3 nm
current density = 1.92 MA/cm2
resistance-area = 10 ohm um2, voltage = 0.192 V
oxide = 1 nm, oxide field = 1.92 MV/cm
rough breakdown field = 10 MV/cm
voltage-anisotropy coefficient = 50 fJ/(V m)
voltage change of E1 = 0.0751 eV
voltage-anisotropy threshold change = +/-5.4 %
heat conductivity = 10 W/(m K), heating = 5.8 K
Oersted field at the rim = 0.241 mT
```
